# The cubic Dresselhaus term and its form in three quantum wells

At the centre of the Brillouin zone of a crystal with point group $T_d$, a $\Gamma_6$ level has two states, related by time reversal. Near $\mathbf k=0$ such a band, separated by gaps from the others, is described by a Hermitian $2\times2$ matrix that can be expanded in powers of $\mathbf k$,

$$H(\mathbf k)=h_0(\mathbf k)\,\mathbb 1+\mathbf h(\mathbf k)\cdot\boldsymbol\sigma ,$$

with real functions $h_0$ and $\mathbf h$. Symmetry restricts $\mathbf h$ so strongly that its lowest term is known up to one number. The algebra is in atomic units, so $\hbar=1$ and $\mathbf k$ is both wave vector and momentum.

The first restriction is time reversal, which changes the signs of $\mathbf k$ and $\boldsymbol\sigma$. Invariance of $H$ therefore requires

$$h_0(-\mathbf k)=h_0(\mathbf k),\qquad \mathbf h(-\mathbf k)=-\mathbf h(\mathbf k).$$

The second is the point group. Let $R$ be the matrix by which an operation acts on $\mathbf k$. Spin is an angular momentum and is unchanged by inversion, so it feels the proper rotation $R_p=\det(R)\,R$. For a rotation by a small angle $\delta$ about the unit vector $\mathbf n$, the spin matrix is $U=1-\tfrac{i}{2}\delta\,\mathbf n\cdot\boldsymbol\sigma$, and to first order in $\delta$

$$U(\mathbf a\cdot\boldsymbol\sigma)U^\dagger=\mathbf a\cdot\boldsymbol\sigma-\tfrac{i}{2}\delta\,[\mathbf n\cdot\boldsymbol\sigma,\mathbf a\cdot\boldsymbol\sigma]
=(\mathbf a+\delta\,\mathbf n\times\mathbf a)\cdot\boldsymbol\sigma ,$$

because the commutator is $2i(\mathbf n\times\mathbf a)\cdot\boldsymbol\sigma$. Repeating small rotations gives $U(\mathbf a\cdot\boldsymbol\sigma)U^\dagger=(R_p\mathbf a)\cdot\boldsymbol\sigma$ for a finite one. The invariance condition $UH(\mathbf k)U^\dagger=H(R\mathbf k)$ then becomes

$$\mathbf h(R\mathbf k)=\det(R)\,R\,\mathbf h(\mathbf k).$$

Thus $\mathbf h$ must be an axial vector built from the polar vector $\mathbf k$. In group language, with Koster's labels (some authors exchange $\Gamma_4$ and $\Gamma_5$), $\Gamma_6\otimes\Gamma_6^*=\Gamma_1+\Gamma_4$: the unit matrix belongs to $\Gamma_1$ and $\boldsymbol\sigma$ to the axial triplet $\Gamma_4$, whereas $\mathbf k$ belongs to the polar triplet $\Gamma_5$.

With $x,y,z$ along the cube axes, $T_d$ is generated by the twofold rotations about these axes, the mirror that exchanges $y$ and $z$, and the threefold rotation $(k_x,k_y,k_z)\to(k_z,k_x,k_y)$. For $h_x$, the twofold rotations about $x$ and $y$ and the mirror, whose determinant is $-1$, require

$$\begin{aligned}
h_x(k_x,-k_y,-k_z)&=h_x(k_x,k_y,k_z),\\
h_x(-k_x,k_y,-k_z)&=-h_x(k_x,k_y,k_z),\\
h_x(k_x,k_z,k_y)&=-h_x(k_x,k_y,k_z).
\end{aligned}$$

Consider a monomial $k_x^ak_y^bk_z^c$. The first line makes $b+c$ even and the second makes $a+c$ odd. Hence $b$ and $c$ have the same parity, and $a$ has the opposite one. At degree one this leaves $k_x$. It does not change when $k_y$ and $k_z$ are exchanged, so the third line removes it. The mirror is what forbids $\boldsymbol\sigma\cdot\mathbf k$; in the cubic rotation group $O$, which has no mirrors, polar and axial vectors transform alike and this term is allowed.

At degree three the parity rules leave $k_x^3$, $k_xk_y^2$ and $k_xk_z^2$. Their one combination that is odd under exchange of $k_y$ and $k_z$ is $k_x(k_y^2-k_z^2)$. The threefold rotation gives $h_y(k_x,k_y,k_z)=h_x(k_y,k_z,k_x)$, and likewise for $h_z$. The result is

$$H_D=\gamma\,\boldsymbol\sigma\cdot\mathbf K,\qquad
\mathbf K=\begin{pmatrix}k_x(k_y^2-k_z^2)\\ k_y(k_z^2-k_x^2)\\ k_z(k_x^2-k_y^2)\end{pmatrix}.$$

The remaining conditions also hold. Each component of $\mathbf K$ is odd in its own $k_i$ and even in the other two, as the twofold rotations require. Exchanging $k_y$ and $k_z$ turns $K_y$ into $k_z(k_y^2-k_x^2)=-K_z$, as the mirror requires. This cubic term is therefore the lowest spin-dependent invariant, and it is unique up to the real constant $\gamma$.

The word "lowest" assumes zero magnetic field and no strain or electric field. A magnetic field $\mathbf B$ is an axial vector that is odd under time reversal, just like $\boldsymbol\sigma$, so $\boldsymbol\sigma\cdot\mathbf B$ is allowed without any power of $\mathbf k$. Time reversal also matters for the spin-free part: $k_xk_yk_z$ is invariant under all of $T_d$, but it is odd in $\mathbf k$ and so cannot appear in $h_0$.

Symmetry does not supply $\gamma$, but it shows when $\gamma$ vanishes. If the crystal had an inversion centre, $\mathbf h$ would be even in $\mathbf k$ as well as odd, hence zero. Without spin-orbit coupling the Hamiltonian would be unchanged by every rotation of the spin alone, and again $\mathbf h=0$. The sign of $\gamma$ is tied to the choice of axes. A quarter turn about $z$ takes $(k_x,k_y,k_z)$ to $(-k_y,k_x,k_z)$, and substitution gives $\mathbf K(R\mathbf k)=-R\mathbf K(\mathbf k)$. Turning the crystal by $90^\circ$ in fixed axes, which for zinc blende amounts to exchanging its two kinds of atom, thus reverses $\gamma$.

Since $(\boldsymbol\sigma\cdot\mathbf K)^2=|\mathbf K|^2$, the two energies are shifted by $\pm|\gamma||\mathbf K|$, and the upper state has its spin along $\gamma\mathbf K$. Expanding the squares, one finds

$$|\mathbf K|^2=k_x^2(k_y^4+k_z^4)+k_y^2(k_z^4+k_x^4)+k_z^2(k_x^4+k_y^4)-6k_x^2k_y^2k_z^2 .$$

The product $k^2(k_x^2k_y^2+k_y^2k_z^2+k_z^2k_x^2)$ contains the same fourth-power terms plus $3k_x^2k_y^2k_z^2$. The bulk splitting is therefore

$$\Delta E=2|\gamma|\sqrt{k^2(k_x^2k_y^2+k_y^2k_z^2+k_z^2k_x^2)-9k_x^2k_y^2k_z^2}.$$

It vanishes along $\langle100\rangle$ and $\langle111\rangle$ and equals $|\gamma|k^3$ along $[110]$.

A microscopic model can test this form without assuming it. The numerical check diagonalizes a 16-band $sp^3$ tight-binding crystal with spin-orbit coupling and round model parameters. At $k=0.002$ Å$^{-1}$, four directions of $\mathbf k$ give values of $\gamma$ of 11.451 and 11.452 eV Å$^3$. Doubling $k$ multiplies the splitting by 7.996, close to the cubic value 8. The small deficit comes from higher powers of $\mathbf k$, which also lower the quoted values by about 0.002 eV Å$^3$ relative to the limit $k\to0$. With two identical atoms the splitting is zero to rounding.

Now let the crystal contain a quantum well. Choose a right-handed set of unit vectors $\mathbf e_1,\mathbf e_2,\mathbf e_3$ with $\mathbf e_3$ along the growth direction, and write $k_i=\mathbf e_i\cdot\mathbf k$, $\sigma_i=\mathbf e_i\cdot\boldsymbol\sigma$ and $K_i=\mathbf e_i\cdot\mathbf K$. Then $\boldsymbol\sigma\cdot\mathbf K=\sum_i\sigma_iK_i$, and right-handedness preserves the usual commutators of the $\sigma_i$. The in-plane components $k_1,k_2$ remain numbers, with $q^2=k_1^2+k_2^2$, while $k_3=-i\,d/dr_3$ acts on the envelope:

$$H=\frac{k_3^2+q^2}{2m}+V(r_3)+\gamma\,\boldsymbol\sigma\cdot\mathbf K(k_1,k_2,k_3).$$

Here $m$ is the effective mass, and $m$ and $\gamma$ are taken to be the same throughout the structure. There is then no ordering problem, because $k_3$ is the one operator in $\mathbf K$. Spin terms from the interfaces and the Rashba term are left out.

Without $H_D$, each subband has a bound envelope $\varphi(r_3)$, which can be chosen real and normalized, and a twofold spin degeneracy. To first order, $H_D$ acts in this doublet as $\gamma\,\boldsymbol\sigma\cdot\langle\mathbf K\rangle$. In a smooth confining potential $\varphi$ and $\varphi'$ vanish far away, so integration gives

$$\langle k_3\rangle=-i\int\varphi\varphi'\,dr_3=-\tfrac{i}{2}\big[\varphi^2\big]=0,\qquad
\langle k_3^2\rangle=\int(\varphi')^2dr_3\equiv\kappa ,$$

$$\langle k_3^3\rangle=\langle k_3\varphi|k_3^2\varphi\rangle=-i\int\varphi'\varphi''\,dr_3=-\tfrac{i}{2}\big[(\varphi')^2\big]=0 .$$

These results need a real envelope but not a symmetric well. At a hard wall $\varphi'$ does not vanish, and $k_3^3$ must be given a Hermitian meaning. The symmetric form $\mathrm{Re}\,\langle k_3\varphi|k_3^2\varphi\rangle$ does this and is again zero, since the integral is multiplied by $i$. The projection is now a rule: express $\mathbf K$ in the axes of the well, drop odd powers of $k_3$, and replace $k_3^2$ by $\kappa$.

For growth along $[001]$ the well axes are the cube axes, and the rule gives at once

$$H_{001}=\gamma\left[\sigma_1k_1(k_2^2-\kappa)+\sigma_2k_2(\kappa-k_1^2)\right].$$

The third component, $k_3(k_1^2-k_2^2)$, averages to zero, so the spins lie in the plane of the well. At small $q$ the term becomes $\gamma\kappa(\sigma_2k_2-\sigma_1k_1)$. Confinement has turned a cubic term into a linear one by supplying two of the three powers of momentum.

For growth along $[110]$, take $\mathbf e_1=[\bar110]/\sqrt2$, $\mathbf e_2=[001]$ and $\mathbf e_3=[110]/\sqrt2$. Then

$$k_x=\frac{k_3-k_1}{\sqrt2},\qquad k_y=\frac{k_3+k_1}{\sqrt2},\qquad k_z=k_2,$$

from which $k_y-k_x=\sqrt2\,k_1$, $k_x+k_y=\sqrt2\,k_3$ and $k_xk_y=(k_3^2-k_1^2)/2$. The components of $\mathbf K$ follow by factoring:

$$\begin{aligned}
K_3&=\frac{K_x+K_y}{\sqrt2}=\frac{(k_y-k_x)(k_xk_y+k_z^2)}{\sqrt2}
=k_1\left(\frac{k_3^2-k_1^2}{2}+k_2^2\right),\\
K_1&=\frac{K_y-K_x}{\sqrt2}=\frac{(k_x+k_y)(k_z^2-k_xk_y)}{\sqrt2}
=k_3\left(k_2^2+\frac{k_1^2-k_3^2}{2}\right),\\
K_2&=K_z=(k_x-k_y)(k_x+k_y)k_z=-2k_1k_2k_3 .
\end{aligned}$$

Both in-plane components are odd in $k_3$ and average to zero. What remains is

$$H_{110}=\gamma\,\sigma_3k_1\left(\frac{\kappa}{2}-\frac{k_1^2}{2}+k_2^2\right).$$

This commutes with $\sigma_3$, so within the first-order model the normal spin component is conserved for every in-plane wave vector. The splitting vanishes for $k_1=0$, that is, for motion along $[001]$. In the present model this zero survives beyond first order. At $k_1=0$ the full operator $\mathbf K$ has the single component $K_1=k_3(k_2^2-k_3^2/2)$, so the states with $\sigma_1=+1$ and $\sigma_1=-1$ see Hamiltonians that differ in the sign of an odd function of $k_3$. Complex conjugation reverses $k_3$ and turns one Hamiltonian into the other, and their energies coincide.

For growth along $[111]$, take $\mathbf e_1=[11\bar2]/\sqrt6$, $\mathbf e_2=[\bar110]/\sqrt2$ and $\mathbf e_3=[111]/\sqrt3$. Split the wave vector into a part $\mathbf p$ in the plane and a part along the normal, so that $k_x=p_x+s$ and similarly for $y$ and $z$, with $s=k_3/\sqrt3$ and

$$p_x=\frac{k_1}{\sqrt6}-\frac{k_2}{\sqrt2},\qquad
p_y=\frac{k_1}{\sqrt6}+\frac{k_2}{\sqrt2},\qquad
p_z=-\frac{2k_1}{\sqrt6}.$$

Because $p_x+p_y+p_z=0$, the difference of squares is $k_y^2-k_z^2=(p_y-p_z)(p_y+p_z+2s)=(p_y-p_z)(2s-p_x)$. Hence

$$K_x=(2s^2+sp_x-p_x^2)\,w_x,\qquad w_x=p_y-p_z,$$

and cyclically, with $w_y=p_z-p_x$ and $w_z=p_x-p_y$. There is no $k_3^3$ term, and the term linear in $s$ averages to zero. Two pieces remain.

The first is $2s^2\mathbf w=\tfrac23k_3^2\,\mathbf w$. Put $u=k_2/\sqrt2$ and $v=\sqrt{3/2}\,k_1$. Then $w_x=u+v$, $w_y=u-v$ and $w_z=-2u$, so the well components of $\mathbf w$ are

$$\frac{w_x+w_y-2w_z}{\sqrt6}=\frac{6u}{\sqrt6}=\sqrt3\,k_2,\qquad
\frac{w_y-w_x}{\sqrt2}=-\sqrt2\,v=-\sqrt3\,k_1,\qquad
\frac{w_x+w_y+w_z}{\sqrt3}=0 .$$

After averaging, this piece contributes $(2\kappa/\sqrt3)(k_2,-k_1,0)$ to $\langle\mathbf K\rangle$.

The second piece is $-\mathbf C$, where $C_x=p_x^2w_x$ and cyclically. With $A=k_1^2/6+k_2^2/2$ and $B=k_1k_2/\sqrt3$, the squares are $p_x^2=A-B$, $p_y^2=A+B$ and $p_z^2=2k_1^2/3$. This gives

$$\begin{aligned}
C_x+C_y&=2Au-2Bv=\sqrt2\,k_2\left(\frac{k_2^2}{2}-\frac{5k_1^2}{6}\right),\\
C_y-C_x&=2Bu-2Av,\qquad C_z=-\sqrt2\,k_2\,\frac{2k_1^2}{3}.
\end{aligned}$$

The well components of $\mathbf C$ are then

$$\begin{aligned}
C_1&=\frac{C_x+C_y-2C_z}{\sqrt6}=\frac{k_2}{\sqrt3}\left(\frac{k_2^2}{2}-\frac{5k_1^2}{6}+\frac{4k_1^2}{3}\right)=\frac{q^2k_2}{2\sqrt3},\\
C_2&=\frac{C_y-C_x}{\sqrt2}=\frac{k_1k_2^2}{\sqrt3}-\frac{k_1(k_1^2+3k_2^2)}{2\sqrt3}=-\frac{q^2k_1}{2\sqrt3},\\
C_3&=\frac{C_x+C_y+C_z}{\sqrt3}=\sqrt{\frac23}\,k_2\left(\frac{k_2^2}{2}-\frac{3k_1^2}{2}\right)=-\frac{k_2(3k_1^2-k_2^2)}{\sqrt6}.
\end{aligned}$$

Subtracting $\mathbf C$ from the first piece yields

$$H_{111}=\gamma\left[\frac{4\kappa-q^2}{2\sqrt3}(k_2\sigma_1-k_1\sigma_2)+\frac{k_2(3k_1^2-k_2^2)}{\sqrt6}\,\sigma_3\right].$$

At small $q$ the spin lies in the plane, perpendicular to the wave vector, and the splitting is the same in all in-plane directions. The normal component is cubic. With $k_1=q\cos\phi$ and $k_2=q\sin\phi$ it is proportional to $q^3\sin3\phi$, which shows the threefold axis.

In each well the splitting is $2|\gamma||\langle\mathbf K\rangle|$. To linear order in the in-plane wave vector,

$$\Delta E_{001}=2|\gamma|\kappa q,\qquad
\Delta E_{110}=|\gamma|\kappa|k_1|,\qquad
\Delta E_{111}=\frac{4}{\sqrt3}|\gamma|\kappa q .$$

As a worked example take a parabolic well with $\gamma=20$ eV Å$^3$ (4.96 hartree bohr$^3$), $m=0.07$ electron masses and oscillator length $\ell=25$ Å. These are round model values. In the ground state the kinetic energy $\kappa/2m$ is half of the zero-point energy $\omega/2$, so $\kappa=m\omega/2=1/(2\ell^2)=8.0\times10^{-4}$ Å$^{-2}$ and $\gamma\kappa=0.016$ eV Å. The linear splittings per unit wave vector along axis 1 are then 0.032, 0.016 and 0.037 eV Å for $[001]$, $[110]$ and $[111]$.

At $q=0.01$ Å$^{-1}$, $q^2$ is one eighth of $\kappa$ and the cubic parts are visible. Along axis 1 the full first-order formulas give

$$\begin{aligned}
\Delta E_{001}&=2(20)(0.01)(8.0\times10^{-4})=3.20\times10^{-4}\ \text{eV},\\
\Delta E_{110}&=2(20)(0.01)(4.0-0.5)\times10^{-4}=1.40\times10^{-4}\ \text{eV},\\
\Delta E_{111}&=2(20)(0.01)\,\frac{(32-1)\times10^{-4}}{2\sqrt3}=3.58\times10^{-4}\ \text{eV}.
\end{aligned}$$

For comparison, the bulk splitting at the same wave number along $[110]$ is $\gamma q^3=2.0\times10^{-5}$ eV. At $\phi=45^\circ$ the $[001]$ splitting falls to $3.00\times10^{-4}$ eV, because there $|\langle\mathbf K\rangle|=q(\kappa-q^2/2)$. In the $[110]$ well the splitting decreases to zero at $\phi=90^\circ$. In the $[111]$ well it changes by about 0.1% between the computed directions, while the normal component of the upper state's unit spin vector reaches 0.046 at $\phi=30^\circ$.

The program also diagonalizes the well Hamiltonian with $k_3$ kept as an operator. For the four directions computed in each parabolic well, the nonzero splittings differ from the first-order formulas by less than $10^{-5}$ of their value. The same holds for an asymmetric well, with its own $\kappa=8.5\times10^{-4}$ Å$^{-2}$, which supports dropping the odd powers of $k_3$ in the splitting there too. In an asymmetric well these powers do return at second order in $\gamma$ and tilt the spin slightly, by about $4\times10^{-4}$ rad in the $[110]$ case, so there the normal spin component is not exactly conserved. This agreement tests the projection, not the neglect of higher powers of $\mathbf k$ or of interface and Rashba terms.

First order is justified when the matrix elements of $H_D$ between subbands are small compared with their spacing. Their scale is $\gamma\kappa^{3/2}\approx5\times10^{-4}$ eV in the $[110]$ well, where $\mathbf K$ contains $k_3^3$, and $\gamma\kappa q\approx1.6\times10^{-4}$ eV in the $[001]$ and $[111]$ wells, where $\mathbf K$ is at most quadratic in $k_3$. Both are far below the spacing of 0.17 eV. The cubic operator must in any case be treated as a small correction at limited momentum, since along most directions of $\mathbf k$ it grows as $k^3$ and would outgrow the kinetic energy; in the $[110]$ well this happens even at $q=0$, though with the example's parameters only near $k_3\approx5$ Å$^{-1}$, far outside the range of the expansion. A narrow well strains the expansion in another way. At fifth order $T_d$ allows two spin invariants, one of which has the $x$ component $k_x(k_y^4-k_z^4)$. In a $[001]$ well it adds a linear term proportional to $\langle k_3^4\rangle(k_2\sigma_2-k_1\sigma_1)$, so the linear coefficient is not set by $\gamma\kappa$ alone. The correction is already appreciable at the width of the example. Averaging the full band splitting of the tight-binding crystal over the same envelope lowers the $[001]$ linear coefficient by about 8% at $\ell=25$ Å and 2% at $\ell=50$ Å, and a multiband $\mathbf k\cdot\mathbf p$ estimate with GaAs-like parameters gives roughly 15% at 25 Å. The three-digit splittings above belong to the cubic model, not to a real well.

## Numbers as computed

```
Td, spin invariants at degree 0..5 in k: 0 0 0 1 1 2
Td, spin-free invariants at degree 0..5: 1 0 1 1 2 1
O, spin invariants at degree 0..3: 0 1 0 2
tight-binding gap at zone centre: 1.902 eV
tight-binding wave number: 0.002 1/angstrom
tight-binding gamma from k along [1, 1, 0]: 11.451 eV angstrom^3
tight-binding gamma from k along [1, 2, 3]: 11.452 eV angstrom^3
tight-binding gamma from k along [3, 1, 0]: 11.452 eV angstrom^3
tight-binding gamma from k along [2, -1, 1]: 11.452 eV angstrom^3
splitting ratio when k is doubled: 7.9959
splitting along [110], two different atoms: 9.161e-08 eV
splitting along [110], identical atoms: 4e-15 eV
well input gamma: 20.0 eV angstrom^3 = 4.960 hartree bohr^3
well input mass: 0.07 electron masses
well input oscillator length: 25.0 angstrom
well input in-plane wave number q: 0.01 1/angstrom
subband spacing of parabolic well: 0.1742 eV
kappa, parabolic well: 8.0000e-04 1/angstrom^2
kappa, asymmetric well: 8.4879e-04 1/angstrom^2
bulk splitting at q along [110]: 2.000e-05 eV
[001] linear splitting / k1: formula 0.03200, full 0.03200 eV angstrom
[110] linear splitting / k1: formula 0.01600, full 0.01600 eV angstrom
[111] linear splitting / k1: formula 0.03695, full 0.03695 eV angstrom
angle from axis 1; splitting in eV; s3 = normal spin of upper state
[001]  0 deg: formula 3.2000e-04, full 3.2000e-04, s3 0.0000 (full 0.0000)
[001] 30 deg: formula 3.0512e-04, full 3.0512e-04, s3 0.0000 (full -0.0000)
[001] 45 deg: formula 3.0000e-04, full 3.0000e-04, s3 0.0000 (full 0.0000)
[001] 90 deg: formula 3.2000e-04, full 3.2000e-04, s3 0.0000 (full 0.0000)
[110]  0 deg: formula 1.4000e-04, full 1.4000e-04, s3 1.0000 (full 1.0000)
[110] 30 deg: formula 1.3423e-04, full 1.3423e-04, s3 1.0000 (full 1.0000)
[110] 45 deg: formula 1.2021e-04, full 1.2021e-04, s3 1.0000 (full 1.0000)
[110] 90 deg: formula 0.0000e+00, full 0.0000e+00, s3 undefined
[111]  0 deg: formula 3.5796e-04, full 3.5796e-04, s3 0.0000 (full -0.0000)
[111] 30 deg: formula 3.5833e-04, full 3.5833e-04, s3 0.0456 (full 0.0456)
[111] 45 deg: formula 3.5814e-04, full 3.5814e-04, s3 0.0322 (full 0.0322)
[111] 90 deg: formula 3.5833e-04, full 3.5833e-04, s3 -0.0456 (full -0.0456)
largest relative deviation, parabolic well: 7.9e-06
largest relative deviation, asymmetric well: 3.9e-06
```
